Why Unequal Masses Couple In-Plane and Confined Motion in Quantum Wells

**Result**

An electron moves in a layer of width L and depth V₀. Its mass is m_w in the well and m_b in the barriers. If its wave number along the layer is k, the depth that confines it is

V_eff(k) = V₀ − A k² (1/m_w − 1/m_b), A = ħ²/(2m₀).

Masses are in units of the free-electron mass m₀. At the bottom of subband n, the mass for motion along the layer is

1/m_n = P_w/m_w + P_b/m_b,

where P_w and P_b = 1 − P_w are the probabilities of finding the electron in the well and in the barriers.

The motions across and along the layer therefore do not separate fully. In a layer that is uniform in its plane, the plane wave still factors out. What is lost is a confined profile independent of k, and with it an energy that is a confinement term plus one fixed kinetic term.

**Assumptions and the equation for the profile**

The one-band BenDaniel–Duke Hamiltonian is

H = −A ∇·[1/m(z)]∇ + V(z),

with V = 0 in the well and V₀ in the barriers. The envelope ψ and the flux quantity (1/m)∂ψ/∂z are continuous at the interfaces. Insert ψ = exp(ik·r) φ(z), with r in the plane. Since m depends on z alone, the in-plane derivatives pass through 1/m and give −k²:

−A (φ′/m)′ + [V(z) + A k²/m(z)] φ = E φ.

Suppose the same φ solved this equation at k = 0 and at some k ≠ 0. Subtracting the two equations would give

[A k²/m(z)] φ = [E(k) − E(0)] φ,

so m(z) would have to be constant wherever φ ≠ 0. A bound state extends into both materials, so this is impossible when m_w ≠ m_b. The profile must change with k.

**The barrier moves**

The square bracket equals A k²/m_w in the well and V₀ + A k²/m_b in the barriers. Their difference is V_eff. Measured from the raised well bottom, the energy is ε = E − A k²/m_w, and the problem is an ordinary well of depth V_eff:

E_n(k) = A k²/m_w + ε_n(V_eff).

If the barrier material is heavier, motion along the layer costs less energy there and the barrier is lowered. If it is lighter, the barrier is raised.

To find ε_n, define

q² = m_w ε/A, κ² = m_b (V_eff − ε)/A, θ = qL/2.

Even states are cos qz inside and decay as exp(−κ|z|) outside. Dividing the flux condition by the continuity condition gives

(q/m_w) tan θ = κ/m_b.

Odd states, sin qz inside, give −(q/m_w) cot θ = κ/m_b. Because −cot θ = tan(θ − π/2), both cases read

tan(θ − s) = κ m_w/(q m_b), s = (n − 1)π/2.

The barrier probability follows by integrating φ². The inside integral is L/2 + sin 2(θ − s)/(2q). Each tail starts from φ² = cos²(θ − s) and contributes cos²(θ − s)/(2κ). Hence

P_b = T/[L/2 + sin 2(θ − s)/(2q) + T], T = cos²(θ − s)/κ.

**The barrier's share of the inverse mass**

Let λ = k² and take φ real and normalized. Multiply the profile equation by φ and integrate by parts. The interface terms cancel because φφ′/m is continuous, leaving

E = ∫ [A φ′²/m + (V + Aλ/m) φ²] dz.

Differentiate with respect to λ, writing χ = ∂φ/∂λ:

dE/dλ = A ∫ φ²/m dz + 2 ∫ [A φ′χ′/m + (V + Aλ/m) φχ] dz.

Integrate the φ′χ′ term by parts in each region. Its interface terms cancel because φ′/m and χ are both continuous. The profile equation then turns the second integral into E∫φχ dz. This vanishes, since differentiating ∫φ² dz = 1 gives 2∫φχ dz = 0. What remains is

dE/dλ = A (P_w/m_w + P_b/m_b).

At k = 0 this is the edge mass stated at the start. At finite k, with probabilities taken from φ_k, the same average gives the slope mass ħ²k/(m₀ dE/dk), which sets the group velocity.

The same argument with the depth as parameter gives dε/dV_eff = P_b. The chain rule then agrees with the direct result:

dE/dλ = A/m_w − A(1/m_w − 1/m_b) P_b = A[(1 − P_b)/m_w + P_b/m_b].

Inverse masses are averaged because the kinetic energy is linear in 1/m.

Two limits show the range, at fixed V₀ and for the lowest subband. In a very wide well θ → π/2, so T → 0, P_b → 0 and the mass tends to m_w. In a very narrow well θ → 0 and κ → 0, the tails dominate the norm, and the mass tends to m_b.

**The profile relaxes**

Write D = A(1/m_w − 1/m_b), so that V_eff = V₀ − Dλ. Integrating the slope gives

E(λ) = E(0) + Aλ/m_w − D ∫₀^λ P_b(V₀ − Dλ′) dλ′.

Expand P_b(V₀ − Dλ′) ≈ P_b(V₀) − Dλ′ dP_b/dV and integrate:

E(k) ≈ E(0) + A k²/m_w − D P_b k² − C k⁴, C = −½ D² dP_b/dV.

The sign of C follows from the variational principle. For any fixed trial profile the energy is a straight line in λ. The lowest subband is the minimum over all such lines, and a minimum of straight lines is concave. Hence C ≥ 0, and the slope mass cannot fall as k grows. This holds for either order of the masses. With a heavier barrier, the electron leaks further into the heavy material. With a lighter barrier, the rising wall pushes it back into the heavy well. The same holds for the second subband, which is lowest among odd profiles.

**Weighing the contributions**

Take a 6 nm GaAs well between thick Al₀.₃Ga₀.₇As barriers, with rough typical values m_w = 0.067, m_b = 0.092 and V₀ = 230 meV. Then A = 0.0381 eV nm² and D = 154.5 meV nm².

The lowest level lies at 59.12 meV. From it,

q = √(0.067 × 0.05912/0.0381) = 0.322 nm⁻¹, θ = 0.967,
κ = √(0.092 × 0.17088/0.0381) = 0.642 nm⁻¹.

Here cos²θ = 0.322, which has the same digits as q only by accident. The tail term is T = cos²θ/κ = 0.322/0.642 = 0.50 nm and the inside integral is 3 + 1.45 = 4.45 nm, so P_b = 0.50/4.95 = 0.101. The edge mass follows:

1/m₁ = 0.8987/0.067 + 0.1013/0.092 = 14.51, m₁ = 0.0689.

This is 2.8 % above the well mass. The second subband, at 210.5 meV, has P_b = 0.559 and m₂ = 0.0790, which is 17.9 % above it. One well thus has two clearly different subband masses, because the upper state spends more than half its time in the barriers.

As a test, the Hamiltonian was diagonalized on a grid and its energies were differenced in k². The resulting masses are 0.06890 and 0.07901, equal to the inverse averages. Averaging the masses themselves would give 0.06953 and 0.08098.

At k = 0.4 nm⁻¹ the effective depth has fallen to 205.3 meV. The contributions to the lowest subband are:

- Motion with the well mass: 38.1 × 0.16/0.067 = +91.0 meV.
- Barrier share with the profile held fixed: −154.5 × 0.1013 × 0.16 = −2.50 meV.
- Relaxation of the profile: −4.944 × 0.0256 = −0.13 meV.

Added to 59.12 meV they give 147.5 meV, in agreement with the matching solution. The last two terms together are the effect of the lowered barrier. The fixed-profile share is about twenty times the relaxation, so within this constant-mass model one parabola with mass m₁ serves well here. At k = 0.6 nm⁻¹ the departure from that parabola is −0.75 meV, of which the k⁴ term supplies −0.64 meV. Higher orders have begun to matter.

**Where a subband leaves the well**

A level reaches the barrier edge when κ → 0. Matching then requires θ = s, so subband n is bound only while

V_eff > A[(n − 1)π/L]²/m_w.

For n = 2 the right side is 155.9 meV. The condition fails at

k² = (230 − 155.9)/154.5 = 0.480 nm⁻², k = 0.69 nm⁻¹.

There the tails dominate the norm, P_b → 1 and the slope mass tends to m_b. The subband therefore joins the barrier continuum with the continuum edge's own slope. Its energy is 272.7 + 155.9 ≈ 429 meV above the well bottom. In GaAs other conduction valleys begin roughly 300 meV above the band edge, so this crossing is a property of the one-band model with constant masses, not a prediction for the material. With the energy-dependent masses introduced below it moves out to about 1.7 nm⁻¹ and 1.1 eV.

**When a potential acts in the plane**

Add a potential U(x), let nothing depend on y, and try ψ = φ(z)X(x). Dividing the Schrödinger equation by φX gives

(H_z φ)/φ + [A/m(z)] (−X″/X) + U(x) = E,

where H_z is the Hamiltonian at k = 0. Subtract this equation at a point in the barrier from the same equation at a point in the well, for the same x. U and E cancel, leaving

D (−X″/X) = a number independent of x.

For D ≠ 0, X″/X must be constant, and the equation above then makes U constant too. A varying U destroys the product form.

Hard side walls around a flat region are compatible with it, since a sine has constant X″/X. For walls 8 nm apart, k = π/8 = 0.393 nm⁻¹. A two-dimensional grid calculation that assumes no product gives 144.30 meV, and the formula gives 144.28 meV. Adding the well-mass kinetic energy to E₁(0) would give 146.81 meV. With the edge mass m₁ the sum is 144.40 meV, so most of the difference comes from the choice of mass and only about 0.12 meV from the change of profile.

For a parabola U(x) with a level spacing of 40 meV at the well mass, the computed ground state was decomposed into a sum of products. The second amplitude relative to the first is 3 × 10⁻¹⁵ for equal masses, which is rounding error, and 2.6 × 10⁻³ for unequal ones. Separation fails, but the admixed probability is only about 7 × 10⁻⁶, so a single product remains a good approximation in this case.

**Set beside a real GaAs well**

The model takes each mass to be independent of energy. To test this, use a Kane model with the gaps set to 1.52 and 1.90 eV. With no spin–orbit splitting and flat heavy holes, the local masses become

m_w(1 + E/1.52 eV), m_b[1 + (E − V₀)/1.90 eV].

Both levels lie above the well's band edge but below the barrier's. At the lowest level the well mass therefore rises to 0.0696 and the barrier mass falls to 0.0838, which reduces the mismatch. Both masses also keep growing as k raises E, which flattens the subband further. The edge masses become 0.0724 and 0.0867, larger than the constant-mass values by 5 % and 10 %. For the lowest subband this correction exceeds the 2.8 % due to the mismatch. For the second, the 10 % is smaller than the 17.9 % found above, but the two effects do not simply add, so these figures do not settle which matters more.

Other corrections can be set against the 2.8 % that the mismatch adds to the mass of the lowest subband:

- If the gap shrinks by about 0.1 eV on warming to 300 K and the mass scales with it, the mass falls by about 7 %.
- Coupling to polar phonons adds about 1.2 % in bulk GaAs, and more in a thin well, unless the input masses already contain it.
- With constant masses, a well thinner by one monolayer (one Ga plane and one As plane, about 0.28 nm) raises m₁ by 0.3 % and E₁ by 3.5 meV.

At a sheet density of 5 × 10¹¹ cm⁻² the Fermi wave number is 0.177 nm⁻¹ and the Fermi energy 17 meV. The k⁴ term is then about 0.005 meV with constant masses and about 0.2 meV with the Kane masses. The electrons' own charge bends the band by about 5 meV between the centre and the edges of a symmetrically doped well, but this mostly shifts the whole subband. In a self-consistent (Hartree) solution with constant masses it raises m₁ by about 0.1 % and lowers E(k_F) − E(0) by about 0.02 meV, more than the constant-mass k⁴ term and well below the Kane one. At 300 K a dilute gas has less than 1 % as many electrons in the second subband as in the first, so nearly all electrons bound in the well have the lighter mass. Electrons thermally excited into the barriers are not counted here, and their number grows with the barrier thickness. The barriers count as thick if they greatly exceed the decay lengths of the probability, which at k = 0 are 0.8 nm for the first subband and 2.3 nm for the second. The second length grows without limit as k nears the value at which that subband leaves the well. The remaining values are in the numerical output.

Values computed for the example and the checks

```
hbar^2/(2 m0) = 0.038100 eV nm^2
well mass 0.067 m0, barrier mass 0.092 m0 (rough)
depth 230 meV (rough), width 6.0 nm
barrier lowering per k^2 = 154.53 meV nm^2
subband 1: E = 59.12 meV, Pb = 0.1013
  inverse-average mass = 0.06890 m0
  excess over well mass = 2.83 %
  wrong mean of masses = 0.06953 m0
  grid slope mass = 0.06890 m0
  probability decay length 1/(2 kappa) = 0.78 nm
subband 2: E = 210.47 meV, Pb = 0.5592
  inverse-average mass = 0.07901 m0
  excess over well mass = 17.92 %
  wrong mean of masses = 0.08098 m0
  grid slope mass = 0.07901 m0
  probability decay length 1/(2 kappa) = 2.30 nm
quartic coefficient C = 4.944 meV nm^4
k=0.2/nm: V_eff=223.82 meV, E1=81.23 meV
  Pb=0.1039, slope mass=0.06895 m0
  E1 minus well-mass sum = -0.634 meV
  E1 minus edge parabola = -0.008 meV
k=0.4/nm: V_eff=205.28 meV, E1=147.47 meV
  Pb=0.1126, slope mass=0.06911 m0
  E1 minus well-mass sum = -2.639 meV
  E1 minus edge parabola = -0.135 meV
k=0.6/nm: V_eff=174.37 meV, E1=257.45 meV
  Pb=0.1305, slope mass=0.06946 m0
  E1 minus well-mass sum = -6.383 meV
  E1 minus edge parabola = -0.748 meV
depth needed for subband 2 = 155.90 meV
subband 2 unbinds at k = 0.692 /nm
  well kinetic energy there = 272.7 meV
side walls 8.0 nm apart: k = 0.3927 /nm
  2D grid 144.30, formula 144.28 meV
  additive guess 146.81 meV
in-plane parabola, level spacing 40 meV:
  singular-value ratio, equal masses = 2.6e-15
  singular-value ratio, unequal masses = 2.61e-03
Kane gaps: well 1.52 eV, barrier 1.9 eV (rough)
Kane subband 1: E=59.99 meV, mass=0.07245 m0
Kane subband 2: E=201.65 meV, mass=0.08672 m0
Kane local masses at E1: 0.06964, 0.08377 m0
gap 1.52 to 1.42 eV (300 K, rough): mass -6.6 %
polaron mass shift alpha/6 = 1.19 % (rough inputs)
well thinner by 0.283 nm: E1 +3.53 meV, mass +0.27 %
density 5e+11 /cm2: kF = 0.177 /nm, EF = 17.4 meV
  electrostatic bending in well = 5.3 meV
300 K: kT = 25.9 meV, dilute n2/n1 = 0.0033
```
